# Mesh Step and Charge Balance in a Trigate Fin Poisson Solver: a numerical check

```python
# Result under test: a vertex-centred finite-volume Poisson solver for a trigate fin
# satisfies (flux from the gate) = (enclosed charge) on EVERY mesh, to rounding, once
# Newton has converged; mesh refinement improves the charge itself, not this balance.
#   div(eps grad phi) = q (n + N_A) in silicon, 0 in oxide;  n = n_i exp(phi/V_T)
# phi: potential (V) from the point where intrinsic level = electron quasi-Fermi level.
# Half the fin is solved (mirror plane x = 0); base y = 0 carries no flux.
# Units: nm, V, aC.  Line charge 1 aC/nm = 1 fC/um; sheet charge 1 aC/nm2 = 100 uC/cm2.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import splu

q = const.e * 1e18                       # aC
eps0 = const.epsilon_0 * 1e9             # aC/(V nm)
k_si, k_ox = 11.7, 3.9                   # relative permittivities
eps_si, eps_ox = k_si * eps0, k_ox * eps0
T0 = 300.0
VT0 = const.k * T0 / const.e
ni0 = 1e10 * 1e-21                       # nm^-3, rough silicon value at 300 K
NA = 1e16 * 1e-21                        # nm^-3
W, H, tox, VG = 8.0, 30.0, 1.0, 0.65
perimeter = 2 * H + W

# Contribution of one square cell to the stiffness matrix, per unit permittivity.
FV_CELL = np.array([[2, -1, 0, -1], [-1, 2, -1, 0], [0, -1, 2, -1], [-1, 0, -1, 2]]) / 2
FE_CELL = np.array([[4, -1, -2, -1], [-1, 4, -1, -2], [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6


def boltzmann(T=T0, gap=1.12):
    """Electron density law n(phi), dn/dphi at temperature T (gap in eV, rough)."""
    VT = const.k * T / const.e
    ni = ni0 * (T / T0) ** 1.5 * np.exp(-gap / 2 * (1 / VT - 1 / VT0))

    def law(phi):
        n = ni * np.exp(phi / VT)
        return n, n / VT
    return law


classical = boltzmann()


def node_area(si):
    """Silicon part of each dual cell in units of h^2."""
    p = np.pad(si.astype(float), 1)
    return 0.25 * (p[:-1, :-1] + p[1:, :-1] + p[:-1, 1:] + p[1:, 1:])


def solve_poisson(eps, si, h, fixed, start, law=classical, acceptors=NA,
                  cell=FV_CELL, trace=None):
    """Undamped Newton; 'start' holds the boundary values on the fixed nodes."""
    phi = np.array(start, dtype=float, order="C")
    index = np.arange(phi.size).reshape(phi.shape)
    corners = np.stack([index[:-1, :-1], index[1:, :-1], index[1:, 1:], index[:-1, 1:]],
                       axis=-1).reshape(-1, 4)
    values = eps.reshape(-1, 1, 1) * cell
    rows, cols = np.repeat(corners, 4, axis=1).ravel(), np.tile(corners, (1, 4)).ravel()
    K = sp.csr_matrix((values.ravel(), (rows, cols)), shape=(phi.size, phi.size))
    free = np.flatnonzero(~fixed.ravel())
    K_rows = K[free]
    A = K_rows[:, free].tocsc()
    weight = q * h**2 * node_area(si).ravel()[free]
    flat = phi.reshape(-1)
    for iteration in range(1, 61):
        n, dn = law(flat[free])
        residual = K_rows @ flat + weight * (n + acceptors)
        J = (A + sp.diags(weight * dn)).tocsc()
        step = splu(J, permc_spec="MMD_AT_PLUS_A").solve(-residual)
        flat[free] += step
        if trace is not None:
            trace.append(phi.copy())
        if np.max(np.abs(step)) < 1e-11:
            return phi, iteration
    raise AssertionError("Newton iteration did not converge")


def trigate(h):
    """Cell permittivities, silicon mask, gate nodes, silicon cell counts."""
    mx, my, mo = round(W / 2 / h), round(H / h), round(tox / h)
    si = np.zeros((mx + mo, my + mo), dtype=bool)
    si[:mx, :my] = True
    fixed = np.zeros((mx + mo + 1, my + mo + 1), dtype=bool)
    fixed[-1, :] = True
    fixed[:, -1] = True
    return np.where(si, eps_si, eps_ox), si, fixed, mx, my


def fin_charge(phi, mx, my, h, law=classical, acceptors=NA, y0=0):
    """Magnitude of the charge in the whole fin by the trapezoid rule (aC/nm)."""
    n = law(phi[:mx + 1, y0:y0 + my + 1])[0] + acceptors
    return 2 * q * trapezoid(trapezoid(n, dx=h, axis=1), dx=h)


def flux_into_box(phi, eps, ix, iy):
    """Flux through the dual faces around nodes 0..ix, 0..iy (half fin, aC/nm)."""
    p = np.pad(eps, 1)
    right = 0.5 * (p[ix + 1, :iy + 1] + p[ix + 1, 1:iy + 2])
    top = 0.5 * (p[:ix + 1, iy + 1] + p[1:ix + 2, iy + 1])
    return (right @ (phi[ix + 1, :iy + 1] - phi[ix, :iy + 1])
            + top @ (phi[:ix + 1, iy + 1] - phi[:ix + 1, iy]))


def gate_charge(phi, eps):
    return 2 * flux_into_box(phi, eps, phi.shape[0] - 2, phi.shape[1] - 2)


def run_trigate(h, VG=VG, **options):
    eps, si, fixed, mx, my = trigate(h)
    phi, its = solve_poisson(eps, si, h, fixed, np.full(fixed.shape, VG), **options)
    return phi, its, fin_charge(phi, mx, my, h, options.get("law", classical))


def sturm_liouville(eps_faces, d, periodic):
    """Eigenvalues of -(eps u')' = mu eps u; periodic, or natural left end and u = 0 at right end."""
    m = len(eps_faces)
    K, M = np.zeros((m + 1, m + 1)), np.zeros(m + 1)
    for i, e in enumerate(eps_faces):
        j = (i + 1) % m if periodic else i + 1
        K[i, i] += e / d
        K[j, j] += e / d
        K[i, j] -= e / d
        K[j, i] -= e / d
        M[i] += e * d / 2
        M[j] += e * d / 2
    return eigh(K[:m, :m], np.diag(M[:m]), eigvals_only=True)


print(f"fin width {W:.0f} nm, height {H:.0f} nm, oxide {tox:.0f} nm, V_G {VG:.2f} V")
print(f"T {T0:.0f} K, V_T {VT0*1e3:.3f} mV, n_i {ni0*1e21:.1e}, N_A {NA*1e21:.1e} cm^-3")
print(f"relative permittivity: silicon {k_si}, oxide {k_ox}")

# --- Undoped double-gate film: closed solution against the solver, both directions.
a, Cox = W / 2, eps_ox / tox


def gate_mismatch(beta):
    phi0 = VT0 * np.log(2 * VT0 * beta**2 * eps_si / (q * ni0))
    phis = phi0 - 2 * VT0 * np.log(np.cos(beta * a))
    return phis + 2 * eps_si * VT0 * beta * np.tan(beta * a) / Cox - VG


beta = brentq(gate_mismatch, 1e-6, np.pi / 2 / a * (1 - 1e-9), xtol=1e-14)
sheet_exact = 2 * eps_si * VT0 * beta * np.tan(beta * a)
film_errors = []
for h in (0.25, 0.125):
    m, mo = round(a / h), round(tox / h)
    si = np.zeros((m + mo, 2), dtype=bool)
    si[:m] = True
    fixed = np.zeros((m + mo + 1, 3), dtype=bool)
    fixed[-1] = True
    eps = np.where(si, eps_si, eps_ox)
    film, _ = solve_poisson(eps, si, h, fixed, np.full(fixed.shape, VG), acceptors=0.0)
    turned, _ = solve_poisson(eps.T.copy(), si.T, h, fixed.T, np.full(fixed.T.shape, VG),
                              acceptors=0.0)
    assert np.max(np.abs(film - turned.T)) < 1e-9
    sheet = q * trapezoid(classical(film[:m + 1, 0])[0], dx=h)
    film_errors.append(sheet / sheet_exact - 1)
assert abs(film_errors[1]) < 5e-3
assert 3.4 < film_errors[0] / film_errors[1] < 4.6
print(f"double-gate film: beta {beta:.5f} nm^-1, charge per gate "
      f"{sheet_exact*100:.4f} uC/cm2")
print(f"  solver relative error: h=0.25 nm {film_errors[0]:.2e}, "
      f"h=0.125 nm {film_errors[1]:.2e}")

# --- Trigate fin: Gauss balance, mismatched flux and charge under refinement.
steps = [0.5, 0.25, 0.125, 0.0625]
charges, naive_errors, interface_parts, corner_parts, corner_fields = [], [], [], [], []
print("h (nm) | nodes | Newton steps | gate charge (fC/um) | balance error | naive error")
for h in steps:
    eps, si, fixed, mx, my = trigate(h)
    phi, its, Q = run_trigate(h)
    QG = gate_charge(phi, eps)
    balance = abs(QG / Q - 1)
    assert balance < 1e-10
    # One-sided silicon differences at the interface: not matched to the dual cells.
    side = trapezoid(phi[mx, :my + 1] - phi[mx - 1, :my + 1], dx=h) / h
    roof = trapezoid(phi[:mx + 1, my] - phi[:mx + 1, my - 1], dx=h) / h
    naive = 2 * eps_si * (side + roof)
    # That flux misses the charge held by the interface nodes (corner counted once) and
    # wrongly adds two half-weighted differences running along the interface at the corner.
    held = node_area(si) * (classical(phi)[0] + NA)
    interface_charge = 2 * q * h**2 * (held[mx, :my + 1].sum() + held[:mx, my].sum())
    corner_flux = eps_si * (2 * phi[mx, my] - phi[mx - 1, my] - phi[mx, my - 1])
    assert abs((Q - naive) - (interface_charge - corner_flux)) < 1e-9 * Q
    charges.append(QG)
    naive_errors.append(1 - naive / Q)
    interface_parts.append(interface_charge / Q)
    corner_parts.append(corner_flux / Q)
    corner_fields.append((phi[mx + 1, my + 1] - phi[mx, my]) / (np.sqrt(2) * h) * 10)
    print(f"{h:.4f} | {phi.size} | {its} | {QG:.6f} | {balance:.1e} | {1-naive/Q:.5f}")
missed = np.array(naive_errors)
assert np.all(missed[:-1] / missed[1:] > 1.5)
assert np.all(missed[:-1] / missed[1:] < 2.5)
corner_order = np.log2(corner_parts[-2] / corner_parts[-1])
assert 0.6 < corner_order < 1.0
changes = np.diff(charges)
order = np.log2(changes[-2] / changes[-1])
assert 1.5 < order < 2.5
print("interface-node charge / fin charge by mesh: "
      + ", ".join(f"{s:.5f}" for s in interface_parts))
print("corner term / fin charge by mesh: " + ", ".join(f"{c:.5f}" for c in corner_parts))
print(f"observed order of the corner term {corner_order:.3f}")
print(f"observed order of the gate charge {order:.2f}, last change {changes[-1]:.2e} fC/um")
print(f"gate charge per perimeter {charges[-1]/perimeter*100:.4f} uC/cm2 "
      f"(perimeter {perimeter:.0f} nm)")
print(f"acceptor charge {q*NA*W*H:.2e} fC/um")
n_fine = classical(phi)[0] * 1e21
for name, i, j in (("fin centre", 0, my // 2), ("side wall, mid-height", mx, my // 2),
                   ("top corner", mx, my)):
    print(f"{name}: phi {phi[i, j]:.4f} V, n {n_fine[i, j]:.3e} cm^-3")
side_field = (VG - phi[mx, my // 2]) / tox * 10
V_drop = VG - phi[mx, my // 2]
hole_ratio = np.exp(-2 * phi[:mx + 1, :my + 1].min() / VT0)

# --- Balance on smaller boxes, and its history during the Newton iteration.
h = 0.25
eps, si, fixed, mx, my = trigate(h)
history = []
phi, its, Q_ref = run_trigate(h, trace=history)
density = q * h**2 * node_area(si) * (classical(phi)[0] + NA)
box_errors = []
for x_end, y_end in ((2, 10), (4, 15), (4.5, 30.5)):
    ix, iy = round(x_end / h), round(y_end / h)
    box_errors.append(abs(flux_into_box(phi, eps, ix, iy)
                          / density[:ix + 1, :iy + 1].sum() - 1))
assert max(box_errors) < 1e-9
print(f"largest balance error of three inner boxes, h=0.25 nm: {max(box_errors):.1e}")
imbalance = [abs(gate_charge(p, eps) / fin_charge(p, mx, my, h) - 1) for p in history]
assert imbalance[0] > 1e-2 and imbalance[-1] < 1e-10
print(f"balance error relative to the fin charge at the same step, after Newton step 1: {imbalance[0]:.2e}, step 3: {imbalance[2]:.2e}, "
      f"step {its}: {imbalance[-1]:.1e}")

# --- Monotone Newton descent from a random start.
eps5, si5, fixed5, mx5, my5 = trigate(0.5)
start = np.where(fixed5, VG, np.random.default_rng(1).uniform(0, VG, fixed5.shape))
path = []
rough, its_random = solve_poisson(eps5, si5, 0.5, fixed5, start, trace=path)
largest_rise = max(np.max(new - old) for old, new in zip(path[:-1], path[1:]))
assert largest_rise < 1e-9
assert abs(fin_charge(rough, mx5, my5, 0.5) / charges[0] - 1) < 1e-9
print(f"random start: {its_random} Newton steps to the same charge, monotone after step 1")

# --- A different discretization (bilinear finite elements) must approach the same charge.
gaps = []
for h_test, Q_fv in zip(steps[1:3], charges[1:3]):
    gaps.append(run_trigate(h_test, cell=FE_CELL)[2] / Q_fv - 1)
assert abs(gaps[1]) < 2e-3 and abs(gaps[0] / gaps[1]) > 1.8
print(f"finite-element / finite-volume charge - 1: h=0.25 nm {gaps[0]:.2e}, "
      f"h=0.125 nm {gaps[1]:.2e}")

# --- Corner exponent against the angular eigenproblem; growth of the corner field.
k = k_si / k_ox
lam = 4 / np.pi * np.arctan(np.sqrt((k + 3) / (3 * k + 1)))
N = 480
theta = (np.arange(N) + 0.5) * 2 * np.pi / N
in_silicon = np.minimum(theta, 2 * np.pi - theta) < np.pi / 4
lam_numeric = np.sqrt(sturm_liouville(np.where(in_silicon, k, 1.0), 2 * np.pi / N, True)[1])
assert abs(lam - lam_numeric) < 1e-3
growth = corner_fields[-1] / corner_fields[-2]
assert 1.02 < growth < 1.25
print(f"corner exponent: formula {lam:.4f}, eigenproblem {lam_numeric:.4f}")
print("corner oxide field by mesh (MV/cm): " + ", ".join(f"{f:.3f}" for f in corner_fields))
print(f"last growth factor {growth:.3f}; pure power law {2**(1-lam):.3f}")

# --- Sizes of neglected effects, for this fin (h = 0.25 nm) or a film of its width.
dV = 0.005
C_gate = (run_trigate(h, VG=VG + dV)[2] - run_trigate(h, VG=VG - dV)[2]) / (2 * dV)
print(f"gate capacitance {C_gate:.4f} fF/um")

ml, mt = 0.92, 0.19                      # silicon valley masses, rough
kT = const.k * T0
Nc = 2 * (2 * np.pi * const.m_e * kT / const.h**2) ** 1.5 * 6 * np.sqrt(ml * mt**2) * 1e-27
u = np.linspace(0, 9, 3001)
eta = np.linspace(-40, 12, 521)
F_half = np.array([4 / np.sqrt(np.pi) * trapezoid(
    u**2 * np.exp(-np.logaddexp(0, u**2 - e)), u) for e in eta])
log_F = CubicSpline(eta, np.log(F_half))
assert abs(F_half[0] / np.exp(eta[0]) - 1) < 1e-6


def fermi(phi):
    e = phi / VT0 + np.log(ni0 / Nc)
    n = Nc * np.exp(log_F(e))
    return n, n * log_F(e, 1) / VT0


Q_fermi = run_trigate(h, law=fermi)[2]
print(f"degeneracy: N_c {Nc*1e21:.2e} cm^-3, charge change {100*(Q_fermi/Q_ref-1):.2f} %")


def film_ratio(width):
    """Subband density / classical density of a flat (100) hard-wall film, Boltzmann limit."""
    level = np.arange(1, 4000)
    total = 0.0
    for valleys, m_conf, m_plane in ((2, ml, mt), (4, mt, np.sqrt(ml * mt))):
        E = (const.hbar * np.pi * level / (width * 1e-9)) ** 2 / (2 * m_conf * const.m_e)
        total += (valleys * m_plane * const.m_e * kT / (np.pi * const.hbar**2)
                  * np.exp(-E / kT).sum())
    return total * 1e-18 / (Nc * width)


assert 0.97 < film_ratio(400.0) < 1.0
shift = -VT0 * np.log(film_ratio(W))
print(f"confinement without band bending (which about doubles the charge loss): density ratio {film_ratio(W):.3f}, threshold shift {shift*1e3:.1f} mV, "
      f"charge change about {-100*C_gate*shift/Q_ref:.1f} %")

box_depth, gate_foot = 25.0, 10.0        # buried oxide and gate foot, nm
x = np.arange(round((W / 2 + tox + gate_foot) / h) + 1) * h
y = np.arange(round((box_depth + H + tox) / h) + 1) * h - box_depth
X, Y = np.meshgrid(x, y, indexing="ij")
gate = ((X > W / 2 + tox - h / 4) & (Y > -h / 4)) | (Y > H + tox - h / 4)
substrate = Y < -box_depth + h / 4
Xc, Yc = X[:-1, :-1] + h / 2, Y[:-1, :-1] + h / 2
si_box = (Xc < W / 2) & (Yc > 0) & (Yc < H)
phi_box, _ = solve_poisson(np.where(si_box, eps_si, eps_ox), si_box, h, gate | substrate,
                           np.where(substrate, 0.0, VG))
Q_box = fin_charge(phi_box, mx, my, h, y0=round(box_depth / h))
print(f"buried oxide {box_depth:.0f} nm, substrate at 0 V (midgap): fin charge change "
      f"{100*(Q_box/Q_ref-1):.2f} %")

T_hot = 358.0
Q_hot = run_trigate(h, law=boltzmann(T_hot))[2]
print(f"temperature {T_hot:.0f} K, gap held fixed: fin charge change {100*(Q_hot/Q_ref-1):.1f} %")
print(f"holes: largest p/n in the fin {hole_ratio:.1e}")

barrier, m_ox = 3.1, 0.4                 # eV and electron masses, rough SiO2 values
z = np.linspace(0, tox, 401)
kappa = np.sqrt(2 * m_ox * const.m_e * const.e * (barrier - V_drop * z / tox)) / const.hbar
transparency = np.exp(-2 * trapezoid(kappa * 1e-9, z))
print(f"side-wall oxide field {side_field:.3f} MV/cm; barrier {barrier} eV, mass {m_ox} m_e, "
      f"transparency {transparency:.1e}")

inverse_length = brentq(lambda s: eps_si * np.tan(s * a) * np.tan(s * tox) - eps_ox,
                        1e-6, np.pi / 2 / a * (1 - 1e-9))
d = 0.025
faces = np.where((np.arange(round((a + tox) / d)) + 0.5) * d < a, k_si, k_ox)
numeric_inverse = np.sqrt(sturm_liouville(faces, d, False)[0])
assert abs(inverse_length / numeric_inverse - 1) < 1e-3
print(f"decay length of gate-end disturbance (double-gate film without mobile charge) {1/inverse_length:.3f} nm")
print("all tests passed")
```

Running it gives:

```
fin width 8 nm, height 30 nm, oxide 1 nm, V_G 0.65 V
T 300 K, V_T 25.852 mV, n_i 1.0e+10, N_A 1.0e+16 cm^-3
relative permittivity: silicon 11.7, oxide 3.9
double-gate film: beta 0.28826 nm^-1, charge per gate 0.3478 uC/cm2
  solver relative error: h=0.25 nm 2.02e-03, h=0.125 nm 5.12e-04
h (nm) | nodes | Newton steps | gate charge (fC/um) | balance error | naive error
0.5000 | 693 | 10 | 0.236063 | 4.2e-15 | 0.19720
0.2500 | 2625 | 10 | 0.234387 | 3.7e-15 | 0.10077
0.1250 | 10209 | 10 | 0.233933 | 8.7e-15 | 0.05029
0.0625 | 40257 | 10 | 0.233815 | 1.5e-14 | 0.02491
interface-node charge / fin charge by mesh: 0.20944, 0.10870, 0.05505, 0.02765
corner term / fin charge by mesh: 0.01224, 0.00793, 0.00475, 0.00274
observed order of the corner term 0.793
observed order of the gate charge 1.94, last change -1.18e-04 fC/um
gate charge per perimeter 0.3438 uC/cm2 (perimeter 68 nm)
acceptor charge 3.85e-04 fC/um
fin centre: phi 0.5026 V, n 2.773e+18 cm^-3
side wall, mid-height: phi 0.5492 V, n 1.685e+19 cm^-3
top corner: phi 0.5848 V, n 6.661e+19 cm^-3
largest balance error of three inner boxes, h=0.25 nm: 4.0e-15
balance error relative to the fin charge at the same step, after Newton step 1: 9.95e-01, step 3: 9.04e-01, step 10: 3.7e-15
random start: 9 Newton steps to the same charge, monotone after step 1
finite-element / finite-volume charge - 1: h=0.25 nm -3.30e-04, h=0.125 nm -9.20e-05
corner exponent: formula 0.8391, eigenproblem 0.8391
corner oxide field by mesh (MV/cm): 0.735, 0.905, 1.060, 1.214
last growth factor 1.146; pure power law 1.118
gate capacitance 1.6540 fF/um
degeneracy: N_c 2.74e+19 cm^-3, charge change -2.41 %
confinement without band bending (which about doubles the charge loss): density ratio 0.496, threshold shift 18.2 mV, charge change about -12.8 %
buried oxide 25 nm, substrate at 0 V (midgap): fin charge change 0.59 %
temperature 358 K, gap held fixed: fin charge change 9.1 %
holes: largest p/n in the fin 1.3e-17
side-wall oxide field 1.008 MV/cm; barrier 3.1 eV, mass 0.4 m_e, transparency 1.2e-05
decay length of gate-end disturbance (double-gate film without mobile charge) 4.232 nm
all tests passed
```
